# Deal–Grove oxidation of silicon: from three fluxes to linear-parabolic growth, part 1

(Sections cited here and not found follow in the second part.)

## First half: three fluxes and one growth law

Q: You put a silicon wafer in hot oxygen and an oxide film grows. I am told that its thickness follows a simple formula. I doubt it. Oxygen must get through the gas, enter the oxide, cross it and react with silicon. Why should so many processes leave anything simple behind?

A: Because they act in series. Every oxidant molecule that reacts at the silicon has first passed through all the earlier stages. If nothing piles up on the way, each stage carries the same number of molecules per unit area and time. That number is the flux $F$, counted positive towards the silicon. We need an expression for $F$ from each stage, and then we can eliminate the concentrations that nobody measures.

Q: Which geometry are you assuming?

A: A flat, uniform oxide of thickness $x$, with gas on one side and silicon on the other. Temperature and gas pressure are constant. I measure depth $z$ from the outer surface of the oxide, so $z=0$ is the gas side and $z=x$ is the silicon side. Flatness matters: on a sharp corner the flow lines spread or converge, and equal molecular currents would no longer mean equal fluxes.

Q: Start with the gas, then. What drives molecules to the surface?

A: A difference of concentration between the bulk gas, $C_G$, and the gas just above the oxide, $C_S$. For a thin layer of gas next to the wafer we take the transfer to be proportional to that difference:

$$F=h_G\,(C_G-C_S).$$

The coefficient $h_G$ has the unit of a velocity. This is the usual description of an oxidant diffusing through a carrier gas.

Q: And if the gas is pure oxygen, with no carrier to diffuse through?

A: Then the gas flows to the surface as a whole to replace what is consumed, and the picture of a diffusion layer loses its meaning. I keep $h_G$ as an assumed resistance. Whether it matters can be judged by its size once we have numbers.

Q: The next stage involves molecules dissolved in a solid. You can't subtract a solid concentration from a gas concentration.

A: No, so we need a link between them. Let $C_0$ be the concentration dissolved in the oxide at its outer surface. If the dissolved molecules there are in equilibrium with the adjacent gas, at partial pressure $p_S$, Henry's law says

$$C_0=H\,p_S .$$

For an ideal gas $p_S=k_BT\,C_S$, where $k_B$ is Boltzmann's constant and $T$ the temperature. Hence

$$C_0=Hk_BT\,C_S .$$

The concentration that would dissolve in equilibrium with the bulk gas is, by the same rule,

$$C^*=Hk_BT\,C_G .$$

Solving these for $C_S$ and $C_G$ and inserting them into the gas flux gives

$$F=h_G\left(\frac{C^*}{Hk_BT}-\frac{C_0}{Hk_BT}\right)=h\,(C^*-C_0),\qquad h=\frac{h_G}{Hk_BT}.$$

Now the gas stage is written in concentrations inside the oxide, like the others.

Q: Henry's law is linear in pressure. Is that guaranteed?

A: It is an assumption about what dissolves. It fits a molecule that stays whole. If each $\mathrm{O_2}$ split into two atoms on entering, equilibrium would fix the square of the atomic concentration in proportion to the pressure, and the dissolved concentration would go as the square root of $p_S$. The derivation here is for a molecular oxidant.

Q: Inside the oxide, why should the flux be the same at every depth?

A: Call the local flux $j(z)$. Fick's law and conservation of molecules read

$$j=-D\frac{\partial C}{\partial z},\qquad \frac{\partial C}{\partial t}=-\frac{\partial j}{\partial z}.$$

The conservation equation has no loss term because I assume that the oxidant reacts at the silicon and nowhere within the oxide. If the concentration profile is steady, the left side of the second equation vanishes, so $j$ doesn't depend on $z$. With a constant diffusivity $D$, the slope of $C$ is then constant too, and the profile is a straight line from $C_0$ at $z=0$ to $C_i$ at $z=x$. Its slope is $(C_i-C_0)/x$. The minus sign in Fick's law reverses the difference:

$$F=\frac{D\,(C_0-C_i)}{x}.$$

Q: You said "if the profile is steady". The film is growing, so it isn't.

A: That objection is sound, and it needs the growth rate for its answer. Let me first finish the fluxes for a film of momentarily fixed thickness.

Q: Very well. What happens at the silicon?

A: The simplest rate law is a first-order, irreversible reaction:

$$F=k\,C_i .$$

The constant $k$ is again a velocity, and it is unrelated to $k_B$.

Q: Three equations, and the unknowns are $C_0$, $C_i$ and $F$. How do you eliminate without getting lost?

A: Write each stage as a drop in concentration:

$$C^*-C_0=\frac{F}{h},\qquad C_0-C_i=\frac{Fx}{D},\qquad C_i-0=\frac{F}{k}.$$

Add them. On the left $C_0$ and $C_i$ cancel, leaving

$$C^*=F\left(\frac1h+\frac xD+\frac1k\right),\qquad F=\frac{C^*}{\dfrac1h+\dfrac xD+\dfrac1k}.$$

This is the form of a current through three resistors in series. The driving difference is $C^*$, and the resistances are $1/h$ for the gas, $x/D$ for the oxide and $1/k$ for the reaction. One of them grows with the film and the other two do not.

Q: I'd like to see the concentrations as well, in case one of them turns out negative.

A: From $C_i=F/k$, after multiplying numerator and denominator by $k$,

$$C_i=\frac{C^*}{1+k/h+kx/D}.$$

The second drop gives $C_0=C_i+Fx/D$. Since $F=kC_i$, this is

$$C_0=C_i\left(1+\frac{kx}{D}\right)=C^*\,\frac{1+kx/D}{1+k/h+kx/D}.$$

Both are positive, and $C_i\le C_0\le C^*$, as a flow towards the silicon requires.

Q: A flux is not yet a growth rate. How many molecules make a nanometre of oxide?

A: Let $N$ be the number of oxidant molecules built into unit volume of oxide. In dry oxygen the reaction is

$$\mathrm{Si+O_2\to SiO_2},$$

so $N$ equals the number of $\mathrm{SiO_2}$ units per volume. With a rough oxide density of $2.2\ \mathrm{g/cm^3}$ and a molar mass of $60.08\ \mathrm{g/mol}$, this is $2.205\times10^{22}\ \mathrm{cm^{-3}}$. In steam two water molecules are needed for each unit, and $N$ doubles.

In a time $dt$ the reaction consumes $F\,dt$ molecules per unit area and adds a thickness $dx$, which contains $N\,dx$ of them. Therefore

$$N\frac{dx}{dt}=F .$$

Q: But the reaction also eats silicon. Shouldn't you subtract the thickness that disappears?

A: No, because $x$ is the thickness of the oxide and not the height of the wafer. The silicon lost is a separate count. Silicon contains about $4.995\times10^{22}$ atoms per $\mathrm{cm^3}$, and each oxide unit needs one atom. Growing a thickness $dx$ thus removes silicon of thickness

$$\frac{2.205\times10^{22}}{4.995\times10^{22}}\,dx=0.441\,dx .$$

The remaining $0.559\,dx$ appears as a rise of the outer surface. This assumes that the film keeps its lateral size, being attached to the wafer, so that all the expansion goes into thickness.

Q: Then the oxide itself moves outward while molecules diffuse inward through it. Doesn't that motion carry oxidant along?

A: Relative to the silicon lattice it does. That is why I measured $z$ from the outer surface. New oxide forms at the silicon side, and the oxide already present is pushed outward as a rigid layer. In the frame of that layer the oxide is at rest, Fick's law has no drift term, and the silicon interface recedes at the speed $dx/dt$.

Q: A receding interface leaves fresh oxide behind it. Who fills that with dissolved oxidant?

A: The arriving flux must. The full balance at the interface is

$$j(x)=k\,C_i+C_i\frac{dx}{dt}.$$

The first term reacts and the second fills the new oxide. Since $N\,dx/dt=kC_i$, their ratio is

$$\frac{C_i\,dx/dt}{k\,C_i}=\frac1k\frac{dx}{dt}=\frac{C_i}{N}.$$

It cannot exceed $C^*/N$. For oxygen at atmospheric pressure and 1273 K, a rough value is $C^*=5\times10^{16}\ \mathrm{cm^{-3}}$, which makes $C^*/N=2.3\times10^{-6}$. The oxide holds very few free oxidant molecules for each one bound into it.

Q: Now the objection you put off. Why may the profile be treated as steady?

A: Compare two times. Diffusion evens out a concentration profile in a layer of thickness $x$ in a time of order $x^2/D$. The thickness changes appreciably in a time of order $x/(dx/dt)$. Their ratio is

$$\frac{x^2/D}{x/(dx/dt)}=\frac{x}{D}\frac{dx}{dt}=\frac{x}{D}\frac{F}{N}=\frac{C_0-C_i}{N},$$

where the last step uses $F=D(C_0-C_i)/x$. This ratio is again no larger than $C^*/N$.

In a thin film, exchange at the two surfaces can be slower than diffusion. The concentration $C$ is then nearly uniform and obeys $x\,dC/dt=h(C^*-C)-kC$, so it settles in a time of order $x/(h+k)$. Divided by the growth time, this gives $F/[N(h+k)]$, which is also below $C^*/N$ because $F<hC^*$. In both cases the profile readjusts long before the film has noticeably grown.

Q: You used the steady flux to justify the steady flux. That is a consistency argument and not a proof.

A: Agreed. An independent test solves the time-dependent diffusion equation with the moving interface and the full balance above, without setting any fluxes equal. It needs $C^*/N$ large enough for an error to show. Take $h=2k$, measure length in units of $D/k$, and start with a film of thickness $0.5$ that contains no oxidant at all. Let it grow for a time $10\,(N/C^*)\,D/k^2$. The steady-flux law then predicts a thickness of $3.399$; I'll show this arithmetic once we have the law.

With $C^*/N=0.02$ the transient result lies $0.411\,\%$ below that prediction. With $C^*/N=0.01$ it lies $0.206\,\%$ below. Halving the ratio halves the deviation, as expected for an error proportional to $C^*/N$. At a ratio of order $10^{-6}$ nothing measurable is left of it.

Q: That satisfies me. So what is the law?

A: Insert the flux into $N\,dx/dt=F$:

$$\frac{dx}{dt}=\frac{C^*/N}{\dfrac1h+\dfrac1k+\dfrac xD}.$$

Multiply numerator and denominator by $2D$, which turns the last term into $2x$:

$$\frac{dx}{dt}=\frac{B}{A+2x},\qquad A=2D\left(\frac1k+\frac1h\right),\qquad B=\frac{2DC^*}{N}.$$

The factor 2 is a convention. It is chosen because $2x$ is the derivative of $x^2$, so that the integrated law has no stray factors.

Q: Integrate it, and please don't forget that a wafer may already carry some oxide.

A: Let the thickness be $x_i$ at $t=0$. Separate the variables and integrate from there:

$$\int_{x_i}^{x}(A+2x')\,dx'=\int_0^tB\,dt',$$

$$A(x-x_i)+x^2-x_i^2=Bt .$$

Move the initial terms to the right and write them as $B\tau$:

$$x^2+Ax=B(t+\tau),\qquad \tau=\frac{x_i^2+Ax_i}{B}.$$

This is the Deal–Grove linear-parabolic law. The constant $\tau$ is the time that the same law would have needed to grow $x_i$ from nothing. It need not be the time that the initial oxide really took.

Q: A quadratic has two roots.

A: They are

$$x=\frac{-A\pm\sqrt{A^2+4B(t+\tau)}}{2}.$$

The lower sign makes $x$ negative, so we take the upper one and draw a factor $A$ out of the root:

$$x=\frac A2\left[\sqrt{1+\frac{4B(t+\tau)}{A^2}}-1\right].$$

For the transient test, with $D=k=1$ in its units and $h=2$, we have $A=2(1+\tfrac12)=3$. The product $Bt$ is $2(C^*/N)\times10\,(N/C^*)=20$. The initial film adds $0.5^2+3\times0.5=1.75$. So $x^2+3x=21.75$, and $x=-1.5+\sqrt{2.25+21.75}=3.399$, the value quoted.

Q: Suppose I measure thicknesses. Can I get $D$, $k$ and $C^*$ out of them?

A: Not all three. The growth curve contains two constants, $A$ and $B$. When gas transfer is fast, $A=2D/k$ fixes a ratio and $B$ fixes the product $DC^*$. To separate $D$ from $C^*$ you need a measurement of another kind, such as the solubility.

To find $A$ and $B$ themselves, go back to the integrated line before $\tau$ was introduced. Since $x^2-x_i^2=(x-x_i)(x+x_i)$, dividing by $x-x_i$ gives

$$x+x_i=B\,\frac{t}{x-x_i}-A .$$

Plot $x+x_i$ against $t/(x-x_i)$. If the law holds, the points lie on a straight line with slope $B$ and intercept $-A$. A curved plot means either that an assumption has failed or that $x_i$ is wrong. The abscissa divides by $x-x_i$, so a small error in $x_i$ bends the early points even when the law holds exactly.

## Second half: the two limits and a silicon wafer

Q: Before we go on, remind me of what we have.

A: The oxide thickness $x$ starts from $x_i$ at $t=0$ and obeys

$$x^2+Ax=B(t+\tau),\qquad \frac{dx}{dt}=\frac{B}{A+2x},\qquad \tau=\frac{x_i^2+Ax_i}{B},$$

with $A=2D(1/k+1/h)$ and $B=2DC^*/N$. Here $D$ is the oxidant diffusivity in the oxide, $k$ the reaction constant at the silicon, and $h=h_G/(Hk_BT)$ the gas-transfer coefficient referred to dissolved concentrations. $C^*$ is the dissolved concentration in equilibrium with the gas, and $N$ the number of oxidant molecules per volume of oxide. The resistances in series are $1/h$, $x/D$ and $1/k$. The dissolved concentrations are $C_0$ at the outer surface and $C_i$ at the silicon.

Q: The name "linear-parabolic" promises two limits. What decides between them?

A: The comparison of $x$ with $A$. In $x^2+Ax$ the second term dominates for $x\ll A$ and the first for $x\gg A$. In terms of resistances, diffusion equals the other two together when

$$\frac xD=\frac1k+\frac1h=\frac{A}{2D},\qquad\text{that is}\qquad x=\frac A2 .$$

Equal fluxes through gas, oxide and reaction have given the linear-parabolic law $x^2+Ax=B(t+\tau)$, with diffusion matching the other two resistances together at $x=A/2$. What remains is to work out the thin-film and thick-film limits with their errors, and to apply the law to a silicon wafer.

Numbers in the example were calculated in double precision.
